**Moving interface in a two-phase binary diffusion couple**

The interface lies at s = 2K√t, where √π Δ K = a√D_α/erfcx(−K/√D_α) − b√D_β/erfcx(K/√D_β). Here c is the volume fraction of component B, a = c_α − C_L and b = C_R − c_β are the composition ranges in the two phases, Δ = c_β − c_α is the gap at the interface, and D_α and D_β are constant interdiffusion coefficients. The program asserts that a conservative fixed-grid simulation, which imposes neither the interface law nor the √t law, reproduces the position within two grid cells at two times, for a forward, a backward and a one-sided case. It also asserts the integral form of erfcx, the monotonicity behind the single root on 200 random parameter sets, the error order of the small-K formula, and the global balance of B. For a silver-copper couple with rough typical inputs at 1000 K, a shooting solution of the similarity equation agrees with the root, K = 2.696 nm/√s. The interface moves 324 nm into the copper in one hour. The output also sizes neglected effects: a composition-dependent diffusivity lowers the shift to 277 nm, and a silver-side solubility of 0.11 instead of 0.12 lowers it to 270 nm.

## Verification by program

```python
"""
Two-phase binary diffusion couple with a moving planar interface.

Result under test: the interface is at s = 2 K sqrt(t), K being the only root of
  sqrt(pi) (cb-ca) K = (ca-cL) sqrt(Da) / erfcx(-K/sqrt(Da))
                     - (cR-cb) sqrt(Db) / erfcx( K/sqrt(Db))
c      : volume fraction of component B
cL, cR : initial values in the left phase (alpha) and right phase (beta)
ca, cb : equilibrium values at the interface, cL <= ca < cb <= cR
Da, Db : constant interdiffusion coefficients; erfcx(u) = exp(u^2) erfc(u)
A parameter set is the tuple (cL, ca, cb, cR, Da, Db).
"""
import numpy as np
from numpy.polynomial import Polynomial
from scipy.constants import physical_constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erfc, erfcx

SQRT_PI = np.sqrt(np.pi)


def mismatch(K, p):
    """Left side minus right side of the transcendental equation."""
    cL, ca, cb, cR, Da, Db = p
    ra, rb = np.sqrt(Da), np.sqrt(Db)
    return (SQRT_PI * (cb - ca) * K - (ca - cL) * ra / erfcx(-K / ra)
            + (cR - cb) * rb / erfcx(K / rb))


def root_bounds(p):
    cL, ca, cb, cR, Da, Db = p
    scale = SQRT_PI * (cb - ca)
    return -(cR - cb) * np.sqrt(Db) / scale, (ca - cL) * np.sqrt(Da) / scale


def solve_K(p):
    low, high = root_bounds(p)
    return brentq(mismatch, low, high, args=(p,), xtol=1e-13)


def small_K(p):
    cL, ca, cb, cR, Da, Db = p
    a, b = ca - cL, cR - cb
    return ((a * np.sqrt(Da) - b * np.sqrt(Db))
            / (SQRT_PI * (cb - ca) + 2 * (a + b) / SQRT_PI))


def left_profile(x, t, p, K):
    cL, ca, cb, cR, Da, Db = p
    return cL + (ca - cL) * erfc(-x / (2 * np.sqrt(Da * t))) / erfc(-K / np.sqrt(Da))


def right_profile(x, t, p, K):
    cL, ca, cb, cR, Da, Db = p
    return cR - (cR - cb) * erfc(x / (2 * np.sqrt(Db * t))) / erfc(K / np.sqrt(Db))


# ---- Test 1: conservative simulation on a fixed grid, started from the step.
# Only dc/dt = d2u/dx2 is used, with u = D (c - equilibrium value) in each phase
# and u = 0 in a two-phase cell. No interface law and no sqrt(t) law is imposed.
def simulate(p, n_cells=1600):
    cL, ca, cb, cR, Da, Db = p
    dx = 2.0 / n_cells
    x = -1 + dx * (np.arange(n_cells) + 0.5)
    c = np.where(x < 0, cL, cR).astype(float)
    t_end = 0.0225 / max(Da, Db)
    n_steps = 4 * int(np.ceil(t_end / (0.4 * dx**2 / max(Da, Db)) / 4))
    dt = t_end / n_steps
    positions = []
    for step in range(1, n_steps + 1):
        u = Da * np.minimum(c - ca, 0) + Db * np.maximum(c - cb, 0)
        gain = np.diff(u) * (dt / dx**2)
        c[:-1] += gain
        c[1:] -= gain
        if step == n_steps // 4 or step == n_steps:
            alpha_part = np.clip((cb - c) / (cb - ca), 0, 1)
            positions.append(-1 + dx * alpha_part.sum())
    return x, c, dx, t_end, positions


cases = {"forward": (0.0, 0.4, 0.5, 0.6, 1.0, 0.3),
         "backward": (0.2, 0.3, 0.5, 0.9, 0.5, 1.0),
         "one-sided": (0.0, 0.3, 0.6, 0.6, 1.0, 0.5)}
print("Simulation tests (model units, domain from -1 to 1)")
for name, p in cases.items():
    K = solve_K(p)
    x, c, dx, t_end, (s_quarter, s_end) = simulate(p)
    s_formula = 2 * K * np.sqrt(t_end)
    # the grid resolves the interface to about one cell; two cells are allowed
    assert abs(s_end - s_formula) < 2 * dx
    assert abs(s_quarter - s_formula / 2) < 2 * dx
    cL, ca, cb, cR, Da, Db = p
    drive = (ca - cL) * np.sqrt(Da) - (cR - cb) * np.sqrt(Db)
    assert np.sign(s_end) == np.sign(drive)
    formula = np.where(x < s_formula, left_profile(x, t_end, p, K),
                       right_profile(x, t_end, p, K))
    away = abs(x - s_formula) > 3 * dx
    assert np.max(abs(c - formula)[away]) < 0.01
    print(f"{name}: K {K:.4f}, s formula {s_formula:.4f}, simulated {s_end:.4f}")

# ---- Test 2: integral form of erfcx, and strict growth of the mismatch.
for u in (-1.5, -0.3, 0.0, 0.8, 3.0):
    integral = quad(lambda y: np.exp(-y * y - 2 * u * y), 0, np.inf)[0]
    assert abs(2 / SQRT_PI * integral / erfcx(u) - 1) < 1e-8
rng = np.random.default_rng(3)
for _ in range(200):
    comps = np.sort(rng.random(4))
    p = (*comps, *rng.uniform(0.1, 3, 2))
    values = mismatch(np.linspace(-5, 5, 401), p)
    assert np.all(np.diff(values) > 0)

# ---- Test 3: relative error of the small-K formula falls as the square
# of the solubility ranges when the gap cb-ca is held fixed.
errors = []
for eps in (0.04, 0.02):
    p = (0.2 - 2 * eps, 0.2, 0.8, 0.8 + eps, 1.0, 0.5)
    errors.append(abs(small_K(p) / solve_K(p) - 1))
assert 3.3 < errors[0] / errors[1] < 4.7

# ---- Worked example: silver (left) and copper (right); B is copper.
# All material inputs are rough typical values.
k_B = physical_constants["Boltzmann constant in eV/K"][0]
T, hour = 1000.0, 3600.0                     # K, s
x_a, x_b = 0.12, 0.96                        # Cu atomic fractions at interface
D0_a, D0_b, Q = 1.2e14, 0.6e14, 2.0          # nm^2/s, nm^2/s, eV
lat_Ag, lat_Cu = 0.409, 0.361                # fcc lattice parameters, nm
V_Ag, V_Cu = lat_Ag**3 / 4, lat_Cu**3 / 4    # nm^3 per atom


def volume_fraction(x):
    return x * V_Cu / (x * V_Cu + (1 - x) * V_Ag)


def atomic_fraction(c):
    return (c / V_Cu) / (c / V_Cu + (1 - c) / V_Ag)


def couple(temperature=T, solubility=x_a):
    boltz = np.exp(-Q / (k_B * temperature))
    return (0.0, volume_fraction(solubility), volume_fraction(x_b), 1.0,
            D0_a * boltz, D0_b * boltz)


p = couple()
cL, ca, cb, cR, Da, Db = p
K = solve_K(p)
s = 2 * K * np.sqrt(hour)
low, high = root_bounds(p)

# Global balance: copper gained left of x=0 equals copper lost right of it.
assert s > 0
far_a, far_b = 14 * np.sqrt(Da * hour), 14 * np.sqrt(Db * hour)
gained = quad(lambda x: left_profile(x, hour, p, K) - cL, -far_a, 0)[0]
lost = (quad(lambda x: cR - left_profile(x, hour, p, K), 0, s)[0]
        + quad(lambda x: cR - right_profile(x, hour, p, K), s, far_b)[0])
assert abs(gained / lost - 1) < 1e-6


# Shooting solution in lam = x/sqrt(t): (D c')' = -(lam/2) c', any D(c).
def scaled_flux(lam_s, c_int, c_far, D_of_c, D_ref, side):
    """D c' at the interface, found so that c reaches c_far far away."""
    def rhs(lam, y):
        slope = y[1] / D_of_c(y[0])
        return [slope, -0.5 * lam * slope]

    def miss(q0):
        sol = solve_ivp(rhs, (lam_s, side * 12 * np.sqrt(D_ref)), [c_int, q0],
                        method="DOP853", rtol=1e-9, atol=1e-11)
        return sol.y[0, -1] - c_far
    return brentq(miss, 0, 3 * np.sqrt(D_ref) * abs(c_far - c_int), xtol=1e-10)


def shoot_K(D_alpha, D_beta):
    def balance(K_try):
        return (K_try * (cb - ca)
                - scaled_flux(2 * K_try, ca, cL, D_alpha, Da, -1)
                + scaled_flux(2 * K_try, cb, cR, D_beta, Db, +1))
    return brentq(balance, -20, 20, xtol=1e-8)


K_shoot = shoot_K(lambda c: Da, lambda c: Db)
assert abs(K_shoot / K - 1) < 1e-5

# ---- Sizes of neglected effects.
# (i) Composition-dependent D = D(dilute) * thermodynamic factor. The excess
# free energy over kT is w1 x^2(1-x) + w2 x(1-x)^2; a common tangent at the two
# solubilities fixes w1 and w2.
X = Polynomial([0, 1])
shapes = [X**2 * (1 - X), X * (1 - X)**2]


def ideal(x):
    return x * np.log(x) + (1 - x) * np.log(1 - x)


def ideal_slope(x):
    return np.log(x / (1 - x))


rows = [[f.deriv()(x_a) - f.deriv()(x_b) for f in shapes],
        [f(x_b) - f(x_a) - (x_b - x_a) * f.deriv()(x_a) for f in shapes]]
rhs_tangent = [ideal_slope(x_b) - ideal_slope(x_a),
               -(ideal(x_b) - ideal(x_a) - (x_b - x_a) * ideal_slope(x_a))]
w1, w2 = np.linalg.solve(rows, rhs_tangent)
curvature = (w1 * shapes[0] + w2 * shapes[1]).deriv(2)


def thermo_factor(x):
    return 1 + x * (1 - x) * curvature(x)


assert np.all(thermo_factor(np.linspace(0, x_a, 50)) > 0)
assert np.all(thermo_factor(np.linspace(x_b, 1, 50)) > 0)


def D_alpha_var(c):
    return Da * thermo_factor(atomic_fraction(min(max(c, cL), ca)))


def D_beta_var(c):
    return Db * thermo_factor(atomic_fraction(min(max(c, cb), cR)))


s_variable = 2 * shoot_K(D_alpha_var, D_beta_var) * np.sqrt(hour)

# (ii) atomic fractions used as if both atoms had the same volume
s_atomic = 2 * solve_K((0.0, x_a, x_b, 1.0, Da, Db)) * np.sqrt(hour)
# (iii) small errors of solubility and temperature
s_solub = 2 * solve_K(couple(solubility=0.11)) * np.sqrt(hour)
s_hot = 2 * solve_K(couple(temperature=T + 10)) * np.sqrt(hour)


# (iv) non-additive volumes: lattice parameter linear in x instead of volume
def volume_excess(c):
    x = atomic_fraction(c)
    linear_lattice = ((1 - x) * lat_Ag + x * lat_Cu)**3 / 4
    return linear_lattice / ((1 - x) * V_Ag + x * V_Cu) - 1


length_change = (
    quad(lambda x: volume_excess(left_profile(x, hour, p, K)), -far_a, s)[0]
    + quad(lambda x: volume_excess(right_profile(x, hour, p, K)), s, far_b)[0])
# (v) grain boundaries: rough width, grain size and diffusivity ratio
gb_width, grain, gb_ratio = 0.5, 1e5, 1e4
gb_gain = 2 * gb_width / grain * gb_ratio
# (vi) interface barrier equal to one bulk atomic jump
barrier = lat_Ag / np.sqrt(np.pi * Da * hour)

print("Silver-copper couple, rough typical inputs")
print(f"temperature: {T:.0f} K; time: {hour:.0f} s")
print(f"Cu atomic fraction at interface, Ag side: {x_a:.2f}")
print(f"Cu atomic fraction at interface, Cu side: {x_b:.2f}")
print(f"lattice parameters Ag, Cu: {lat_Ag:.3f}, {lat_Cu:.3f} nm")
print(f"atomic volumes Ag, Cu: {V_Ag:.5f}, {V_Cu:.5f} nm^3")
print(f"prefactors Ag side, Cu side: {D0_a:.1e}, {D0_b:.1e} nm^2/s")
print(f"activation energy, both: {Q:.1f} eV; kT: {k_B * T:.5f} eV")
print(f"Da: {Da:.0f} nm^2/s; Db: {Db:.0f} nm^2/s")
print(f"volume fractions ca, cb: {ca:.5f}, {cb:.5f}")
print(f"a = ca-cL: {ca - cL:.5f}; b = cR-cb: {cR - cb:.5f}")
print(f"gap cb-ca: {cb - ca:.5f}")
print(f"a sqrt(Da): {(ca - cL) * np.sqrt(Da):.3f} nm/s^0.5")
print(f"b sqrt(Db): {(cR - cb) * np.sqrt(Db):.3f} nm/s^0.5")
print(f"bounds on K: {low:.3f} to {high:.3f} nm/s^0.5")
print(f"K from transcendental equation: {K:.4f} nm/s^0.5")
print(f"K from shooting: {K_shoot:.4f} nm/s^0.5")
print(f"K from small-K formula: {small_K(p):.4f} nm/s^0.5")
print(f"K/sqrt(Da): {K / np.sqrt(Da):.5f}; K/sqrt(Db): {K / np.sqrt(Db):.5f}")
print(f"erfcx(-K/sqrt(Da)): {erfcx(-K / np.sqrt(Da)):.5f}")
print(f"erfcx(K/sqrt(Db)): {erfcx(K / np.sqrt(Db)):.5f}")
print(f"interface shift into Cu: {s:.1f} nm = {s / 1000:.3f} micrometre")
print(f"interface speed at the end: {K / np.sqrt(hour):.4f} nm/s")
print(f"Cu gained at x<0: {gained:.2f} nm; lost at x>0: {lost:.2f} nm")
for pos in (-10000.0, -5000.0, 0.0):
    print(f"c at x = {pos:.0f} nm: {left_profile(pos, hour, p, K):.5f}")
for pos in (5000.0, 10000.0):
    print(f"c at x = {pos:.0f} nm: {right_profile(pos, hour, p, K):.5f}")
print("Neglected effects, same couple and time")
print(f"solution parameters w1, w2: {w1:.3f}, {w2:.3f} (units of kT)")
print(f"thermodynamic factor at interface, Ag side: {thermo_factor(x_a):.3f}")
print(f"thermodynamic factor at interface, Cu side: {thermo_factor(x_b):.3f}")
print(f"shift with composition-dependent D: {s_variable:.1f} nm")
print(f"shift if atomic fractions are used: {s_atomic:.1f} nm")
print(f"shift if Ag-side solubility is 0.11: {s_solub:.1f} nm")
print(f"shift if 10 K hotter, same solubilities: {s_hot:.1f} nm")
print(f"length change, non-additive volumes: {length_change:.1f} nm")
print(f"grain boundary width: {gb_width:.1f} nm; grain size: {grain:.0f} nm")
print(f"assumed boundary/bulk diffusivity ratio: {gb_ratio:.0f}")
print(f"gain of D by grain boundaries: {100 * gb_gain:.1f} %")
print(f"shift if both D gain this: {s * np.sqrt(1 + gb_gain):.1f} nm")
print(f"one-jump interface barrier, relative offset: {barrier:.1e}")
print(f"thickness needed, 4 sqrt(Da t): {4 * np.sqrt(Da * hour):.0f} nm")
print("OK")
```

It prints:

```
Simulation tests (model units, domain from -1 to 1)
forward: K 0.4927, s formula 0.1478, simulated 0.1477
backward: K -0.3712, s formula -0.1114, simulated -0.1113
one-sided: K 0.3578, s formula 0.1074, simulated 0.1074
Silver-copper couple, rough typical inputs
temperature: 1000 K; time: 3600 s
Cu atomic fraction at interface, Ag side: 0.12
Cu atomic fraction at interface, Cu side: 0.96
lattice parameters Ag, Cu: 0.409, 0.361 nm
atomic volumes Ag, Cu: 0.01710, 0.01176 nm^3
prefactors Ag side, Cu side: 1.2e+14, 6.0e+13 nm^2/s
activation energy, both: 2.0 eV; kT: 0.08617 eV
Da: 9991 nm^2/s; Db: 4996 nm^2/s
volume fractions ca, cb: 0.08573, 0.94287
a = ca-cL: 0.08573; b = cR-cb: 0.05713
gap cb-ca: 0.85714
a sqrt(Da): 8.569 nm/s^0.5
b sqrt(Db): 4.038 nm/s^0.5
bounds on K: -2.658 to 5.640 nm/s^0.5
K from transcendental equation: 2.6964 nm/s^0.5
K from shooting: 2.6964 nm/s^0.5
K from small-K formula: 2.6963 nm/s^0.5
K/sqrt(Da): 0.02698; K/sqrt(Db): 0.03815
erfcx(-K/sqrt(Da)): 1.03118
erfcx(K/sqrt(Db)): 0.95837
interface shift into Cu: 323.6 nm = 0.324 micrometre
interface speed at the end: 0.0449 nm/s
Cu gained at x<0: 563.02 nm; lost at x>0: 563.02 nm
c at x = -10000 nm: 0.01983
c at x = -5000 nm: 0.04622
c at x = 0 nm: 0.08320
c at x = 5000 nm: 0.97585
c at x = 10000 nm: 0.99430
Neglected effects, same couple and time
solution parameters w1, w2: 3.461, 2.452 (units of kT)
thermodynamic factor at interface, Ag side: 0.618
thermodynamic factor at interface, Cu side: 0.666
shift with composition-dependent D: 277.0 nm
shift if atomic fractions are used: 659.4 nm
shift if Ag-side solubility is 0.11: 270.0 nm
shift if 10 K hotter, same solubilities: 363.0 nm
length change, non-additive volumes: -41.5 nm
grain boundary width: 0.5 nm; grain size: 100000 nm
assumed boundary/bulk diffusivity ratio: 10000
gain of D by grain boundaries: 10.0 %
shift if both D gain this: 339.4 nm
one-jump interface barrier, relative offset: 3.8e-05
thickness needed, 4 sqrt(Da t): 23990 nm
OK
```
